# Cholesky factorization of RPA pair integrals with a trace error bound: a numerical check

```python
# Result under test: if K = (ia|jb) is replaced by its incomplete pivoted
# Cholesky form L L^T, with positive residual R = K - L L^T, the closed-shell
# direct-RPA correlation energy E obeys
#     0 <= E[L L^T] - E[K] <= f Tr R <= Tr R,   f = 1 - (1 + 4 kappa)^(-1/2),
# kappa >= largest eigenvalue of gap^(-1/2) K gap^(-1/2).
# gap: orbital-energy differences e_a - e_i; i occupied, a virtual orbitals.
# The same holds for Coulomb-metric density fitting. Algebra is in hartree
# atomic units; printed energies are in eV and lengths in angstrom.
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import solve_triangular
from pyscf import gto, dft, scf, ao2mo, df, lib

lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
EV = physical_constants["Hartree energy in eV"][0]
BOND, ANGLE, SEPARATION = 0.96, 104.5, 5.0


def water(shift=0.0):
    """Water in the yz plane, displaced along x; coordinates in angstrom."""
    half = np.radians(ANGLE / 2)
    y, z = BOND * np.sin(half), BOND * np.cos(half)
    return [("O", (shift, 0.0, 0.0)), ("H", (shift, y, z)),
            ("H", (shift, -y, z))]


def make_system(atoms, basis, ncore):
    """PBE orbitals, gaps and the unfactorized (ia|jb) matrix."""
    mol = gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)
    mf = dft.RKS(mol)
    mf.xc = "PBE"
    mf.chkfile = None
    mf.conv_tol = 1e-9
    mf.kernel()
    assert mf.converged
    nocc = mol.nelectron // 2
    occ, vir = mf.mo_coeff[:, ncore:nocc], mf.mo_coeff[:, nocc:]
    eri = mol.intor("int2e", aosym="s8")
    K = ao2mo.general(eri, (occ, vir, occ, vir), compact=False)
    gap = (mf.mo_energy[None, nocc:] - mf.mo_energy[ncore:nocc, None]).ravel()
    assert gap.min() > 0
    return mol, occ, vir, eri, gap, 0.5 * (K + K.T)


def pivoted_cholesky(diagonal, column, tolerance):
    """Return vectors and the residual trace after 0, 1, 2, ... vectors."""
    d = diagonal.copy()
    n = len(d)
    L = np.zeros((n, n))
    traces = [d.sum()]
    m = 0
    while traces[-1] > tolerance and m < n:
        p = int(np.argmax(d))
        if d[p] <= 1e-13:
            break
        vector = (column(p) - L[:, :m] @ L[p, :m]) / np.sqrt(d[p])
        L[:, m] = vector
        d -= vector**2
        d[p] = 0.0
        m += 1
        traces.append(d.sum())
    return L[:, :m], np.array(traces)


def rpa_matrix(gap, K):
    s = np.sqrt(gap)
    return np.diag(gap**2) + 4 * s[:, None] * K * s[None, :]


def rpa_energy(gap, K):
    squares = np.linalg.eigvalsh(rpa_matrix(gap, K))
    return 0.5 * (np.sqrt(squares).sum() - gap.sum()) - np.trace(K)


def rpa_gradient(gap, K):
    """Matrix G in dE = -Tr(G dK)."""
    w, U = np.linalg.eigh(rpa_matrix(gap, K))
    s = np.sqrt(gap)
    return np.eye(len(gap)) - s[:, None] * ((U / np.sqrt(w)) @ U.T) * s


def rpa_frequency(gap, L, npoints=60):
    """Low-rank energy by quadrature over imaginary frequency."""
    x, weight = np.polynomial.legendre.leggauss(npoints)
    energy = 0.0
    for xi, wi in zip(x, weight):
        omega = (1 + xi) / (1 - xi)
        Q = L.T @ ((4 * gap / (gap**2 + omega**2))[:, None] * L)
        q = np.linalg.eigvalsh(Q)
        energy += wi * 2 / (1 - xi)**2 * np.sum(np.log1p(q) - q)
    return energy / (2 * np.pi)


def coupling(gap, K):
    s = np.sqrt(gap)
    return np.linalg.eigvalsh(K / s[:, None] / s[None, :])[-1]


def bound_factor(gap, K_approx, trace):
    kappa = coupling(gap, K_approx) + trace / gap.min()
    return 1 - 1 / np.sqrt(1 + 4 * kappa)


def fitted_matrix(mol, occ, vir, auxbasis):
    """Coulomb-metric density-fitted (ia|jb) and number of fit functions."""
    aux = df.make_auxmol(mol, auxbasis)
    metric = aux.intor("int2c2e")
    three = df.incore.aux_e2(mol, aux, intor="int3c2e", aosym="s1")
    C = np.einsum("mnP,mi,na->Pia", three, occ, vir, optimize=True)
    C = C.reshape(metric.shape[0], -1)
    B = solve_triangular(np.linalg.cholesky(metric), C, lower=True)
    return B.T @ B, metric.shape[0]


def first_below(values, limit):
    hits = np.nonzero(np.asarray(values) <= limit)[0]
    assert len(hits) > 0
    return int(hits[0])


# Small system: spin factors and the Coulomb-build form of a column.
mol1, occ1, vir1, eri1, gap1, K1 = make_system(water(), "cc-pvdz", 1)
spin_K = np.kron(np.ones((2, 2)), K1)
A = np.diag(np.tile(gap1, 2)) + spin_K
roots = np.linalg.eigvals(np.block([[A, spin_K], [-spin_K, -A]]))
assert np.max(np.abs(roots.imag)) < 1e-6
spin_energy = 0.5 * (roots.real[roots.real > 0].sum() - np.trace(A))
assert abs(spin_energy - rpa_energy(gap1, K1)) < 1e-7
p = int(np.argmax(np.diag(K1)))
j, b = divmod(p, vir1.shape[1])
density = np.outer(occ1[:, j], vir1[:, b])
vj, _ = scf.hf.dot_eri_dm(eri1, 0.5 * (density + density.T), hermi=1,
                          with_k=False)
assert np.allclose((occ1.T @ vj @ vir1).ravel(), K1[:, p], atol=1e-9)

# Main system.
mol, occ, vir, eri, gap, K = make_system(water(), "cc-pvtz", 1)
npair = len(gap)
E_full = rpa_energy(gap, K)
L, traces = pivoted_cholesky(np.diag(K), lambda q: K[:, q], 1e-9)
eigenvalues = np.sort(np.linalg.eigvalsh(K))[::-1]
assert eigenvalues[-1] > -1e-10
tails = np.append(np.cumsum(eigenvalues[::-1])[::-1], 0.0)
assert np.all(traces >= tails[:len(traces)] - 1e-9)
energies = np.array([rpa_energy(gap, L[:, :m] @ L[:, :m].T)
                     for m in range(L.shape[1] + 1)])
errors = energies - E_full
assert np.all(np.diff(energies) < 1e-9)
assert np.all(errors > -1e-9) and np.all(errors <= traces + 1e-9)
G_full = rpa_gradient(gap, K)
g = np.linalg.eigvalsh(G_full)
assert g[0] > -1e-10 and g[-1] < 1

print(f"Water: O-H {BOND:.2f} angstrom, angle {ANGLE:.1f} degrees")
print("PBE orbitals, cc-pVTZ, O 1s frozen")
print(f"Occupied, virtual orbitals, pairs: {occ.shape[1]}, "
      f"{vir.shape[1]}, {npair}")
print(f"Smallest orbital gap: {gap.min()*EV:.3f} eV")
print(f"Trace of (ia|jb): {np.trace(K)*EV:.3f} eV")
print(f"Unfactorized RPA correlation energy: {E_full*EV:.5f} eV"
      f" = {E_full:.6f} hartree")
print(f"Largest eigenvalue of scaled K (kappa): {coupling(gap, K):.4f}")
print(f"Largest eigenvalue of G[K]: {g[-1]:.4f}")

print("Cholesky runs, one block per trace tolerance:")
for tolerance_ev in (10.0, 1.0, 0.1, 0.01):
    m = first_below(traces, tolerance_ev / EV)
    best = first_below(tails, tolerance_ev / EV)
    Lm = L[:, :m]
    Km = Lm @ Lm.T
    R = K - Km
    T = traces[m]
    assert np.linalg.eigvalsh(R)[0] > -1e-9
    assert abs(np.trace(R) - T) < 1e-9
    assert abs(rpa_frequency(gap, Lm) - energies[m]) < 1e-7
    Gm = rpa_gradient(gap, Km)
    low, high = np.sum(Gm * R), np.sum(G_full * R)
    assert low - 1e-9 <= errors[m] <= high + 1e-9
    h = 1e-3
    slope = (rpa_energy(gap, Km + h * R) - rpa_energy(gap, Km - h * R))
    assert abs(slope / (2 * h) + low) < 1e-6
    factor = bound_factor(gap, Km, T)
    assert errors[m] <= factor * T + 1e-9 and factor < 1
    print(f" tolerance {tolerance_ev:g} eV: rank {m}, "
          f"eigenvalue optimum {best}")
    print(f"  residual trace {T*EV:.6f} eV, true error "
          f"{errors[m]*EV:.7f} eV")
    print(f"  factor f {factor:.4f}, sharper bound {factor*T*EV:.6f} eV")
    print(f"  Tr(G[LL^T]R) {low*EV:.7f} eV, Tr(G[K]R) {high*EV:.7f} eV")

print("Preoptimized fitting sets, same molecule and orbitals:")
for name in ("cc-pvtz-ri", "cc-pvtz-jkfit"):
    K_fit, naux = fitted_matrix(mol, occ, vir, name)
    R = K - K_fit
    T = np.trace(R)
    error = rpa_energy(gap, K_fit) - E_full
    assert np.linalg.eigvalsh(R)[0] > -1e-8
    factor = bound_factor(gap, K_fit, T)
    assert -1e-9 <= error <= factor * T + 1e-9
    assert T >= tails[min(naux, npair)] - 1e-8
    same = min(naux, L.shape[1])
    print(f" {name}: {naux} functions, residual trace {T*EV:.6f} eV")
    print(f"  true error {error*EV:.7f} eV, sharper bound "
          f"{factor*T*EV:.6f} eV")
    print(f"  Cholesky rank at equal trace {first_below(traces, T)}, "
          f"at equal energy error {first_below(errors, error)}")
    print(f"  eigenvalue optimum at equal trace {first_below(tails, T)}")
    print(f"  Cholesky with {same} vectors: trace {traces[same]*EV:.6f} eV,"
          f" error {errors[same]*EV:.7f} eV")

# Size dependence at fixed tolerance per molecule.
dimer = make_system(water() + water(SEPARATION), "cc-pvdz", 2)
per_molecule = 0.01 / EV
ranks, pairs = [], []
print(f"Size test, cc-pVDZ, waters {SEPARATION:.1f} angstrom apart,"
      f" tolerance {per_molecule*EV:.2f} eV per molecule:")
for count, data in ((1, (mol1, occ1, vir1, eri1, gap1, K1)), (2, dimer)):
    mol_n, occ_n, vir_n, _, gap_n, K_n = data
    L_n, trace_n = pivoted_cholesky(np.diag(K_n), lambda q: K_n[:, q],
                                    count * per_molecule)
    error_n = rpa_energy(gap_n, L_n @ L_n.T) - rpa_energy(gap_n, K_n)
    assert -1e-9 <= error_n <= trace_n[-1] + 1e-9
    naux = df.make_auxmol(mol_n, "cc-pvdz-ri").nao_nr()
    ranks.append(L_n.shape[1])
    pairs.append(len(gap_n))
    print(f" {count} water: pairs {pairs[-1]}, Cholesky rank {ranks[-1]}, "
          f"cc-pVDZ-RI functions {naux}, error {error_n*EV:.7f} eV")
assert pairs[1] == 4 * pairs[0] and ranks[1] < 3 * ranks[0]

# One pair: the ratio error/trace when the only vector is discarded.
print("One-pair model, error divided by residual trace:")
ratios = []
for strength in (0.01, 1.0, 1e6):
    one_gap, one_K = np.array([1.0]), np.array([[strength]])
    ratios.append(-rpa_energy(one_gap, one_K) / strength)
    print(f" K/gap = {strength:g}: {ratios[-1]:.5f}")
assert ratios[0] < 0.02 and 0.998 < ratios[-1] < 1
print("ALL CHECKS PASSED")
```

It prints:

```
Water: O-H 0.96 angstrom, angle 104.5 degrees
PBE orbitals, cc-pVTZ, O 1s frozen
Occupied, virtual orbitals, pairs: 4, 53, 212
Smallest orbital gap: 6.999 eV
Trace of (ia|jb): 162.076 eV
Unfactorized RPA correlation energy: -10.97687 eV = -0.403392 hartree
Largest eigenvalue of scaled K (kappa): 0.5559
Largest eigenvalue of G[K]: 0.4256
Cholesky runs, one block per trace tolerance:
 tolerance 10 eV: rank 66, eigenvalue optimum 54
  residual trace 9.612185 eV, true error 0.3585525 eV
  factor f 0.6609, sharper bound 6.352780 eV
  Tr(G[LL^T]R) 0.3043351 eV, Tr(G[K]R) 0.4116145 eV
 tolerance 1 eV: rank 102, eigenvalue optimum 89
  residual trace 0.982595 eV, true error 0.0307655 eV
  factor f 0.4858, sharper bound 0.477385 eV
  Tr(G[LL^T]R) 0.0299971 eV, Tr(G[K]R) 0.0315320 eV
 tolerance 0.1 eV: rank 124, eigenvalue optimum 114
  residual trace 0.091557 eV, true error 0.0031913 eV
  factor f 0.4475, sharper bound 0.040971 eV
  Tr(G[LL^T]R) 0.0031795 eV, Tr(G[K]R) 0.0032032 eV
 tolerance 0.01 eV: rank 145, eigenvalue optimum 133
  residual trace 0.009399 eV, true error 0.0002491 eV
  factor f 0.4435, sharper bound 0.004168 eV
  Tr(G[LL^T]R) 0.0002490 eV, Tr(G[K]R) 0.0002492 eV
Preoptimized fitting sets, same molecule and orbitals:
 cc-pvtz-ri: 141 functions, residual trace 0.405182 eV
  true error 0.0030809 eV, sharper bound 0.187202 eV
  Cholesky rank at equal trace 112, at equal energy error 125
  eigenvalue optimum at equal trace 101
  Cholesky with 141 vectors: trace 0.013635 eV, error 0.0003476 eV
 cc-pvtz-jkfit: 139 functions, residual trace 2.392982 eV
  true error 0.0196848 eV, sharper bound 1.276176 eV
  Cholesky rank at equal trace 88, at equal energy error 106
  eigenvalue optimum at equal trace 74
  Cholesky with 139 vectors: trace 0.016912 eV, error 0.0003952 eV
Size test, cc-pVDZ, waters 5.0 angstrom apart, tolerance 0.01 eV per molecule:
 1 water: pairs 76, Cholesky rank 62, cc-pVDZ-RI functions 84, error 0.0003633 eV
 2 water: pairs 304, Cholesky rank 124, cc-pVDZ-RI functions 168, error 0.0007234 eV
One-pair model, error divided by residual trace:
 K/gap = 0.01: 0.00980
 K/gap = 1: 0.38197
 K/gap = 1e+06: 0.99900
ALL CHECKS PASSED
```
